# Why an exponential donor profile is neutral inside despite its field: a program that tests the result

```python
"""
Result under test: in a layer many Debye lengths wide, ionized donors
N(x) = N0 exp(-x/L) in equilibrium have a neutral interior with uniform field
E = Vt/L. Without external charges, the charge making this field sits at the
ends of the grading: +eps*Vt/L (heavy end), -eps*Vt/L (light end).

Symbols: Vt = kT/q thermal voltage, eps permittivity, L grading length,
W width of the graded layer, lam = sqrt(eps*Vt/(q*N)) Debye length,
y = potential/Vt (zero where n = N0), n = N0 exp(y) electron density,
u = ln(n/N) departure from neutrality.
The solver treats Poisson's equation with n = N0 exp(y), starts from y = 0,
and is never told that the interior is neutral. Lengths in the solver: nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

q, k_B = const.e, const.k
T = 300.0
eps_r = 11.7
eps = eps_r * const.epsilon_0
N0, N1 = 1e16, 1e15              # donors at the two ends, cm^-3
W = 4000.0                       # nm
Vt = k_B * T / q                 # V
L = W / np.log(N0 / N1)          # nm


def debye(N_cm3):
    """Debye length in nm for a density in cm^-3."""
    return np.sqrt(eps * Vt / (q * N_cm3 * 1e6)) * 1e9


lam0, lam1 = debye(N0), debye(N1)
h = 4.0                          # grid step, nm


def solve(log_N, slope_left=0.0, slope_right=0.0):
    """Newton solution of y'' = (exp(y) - N/N0)/lam0^2, given end slopes."""
    N_rel = np.exp(log_N)
    y = np.zeros_like(log_N)
    c = (h / lam0) ** 2
    weight = np.ones_like(y)
    weight[0] = weight[-1] = 0.5
    for _ in range(40):
        e = np.exp(y)
        flux = np.concatenate(([h * slope_left], np.diff(y),
                               [h * slope_right]))
        F = np.diff(flux) - c * weight * (e - N_rel)
        bands = np.ones((3, y.size))
        bands[1] = -2.0 * weight - c * weight * e
        step = solve_banded((1, 1), bands, -F)
        y = y + step
    assert np.max(np.abs(step)) < 1e-9
    return y


def sheet(y, log_N, first, last):
    """Net charge between two nodes, in elementary charges per cm^2."""
    rho = N0 * (np.exp(log_N) - np.exp(y))
    part = rho[first:last + 1]
    return (part.sum() - 0.5 * (part[0] + part[-1])) * h * 1e-7


def field(y, i):
    """Electric field at node i in V/cm."""
    return -Vt * (y[i + 1] - y[i - 1]) / (2 * h) * 1e7


E_formula = Vt / L * 1e7                         # V/cm
Q_formula = eps * Vt / (L * 1e-9) / q * 1e-4     # charges per cm^2

# Graded layer between uniform plateaus
x = np.arange(-1000.0, 6000.0 + h / 2, h)
i0, im, i1 = [int(np.argmin(abs(x - p))) for p in (0.0, W / 2, W)]
last = x.size - 1
log_N = -np.clip(x, 0.0, W) / L
y = solve(log_N)
u = y - log_N
E_mid = field(y, im)
Q_left = sheet(y, log_N, 0, im)
Q_right = sheet(y, log_N, im, last)
residual = abs(np.expm1(u[im]))
assert abs(E_mid / E_formula - 1) < 1e-6
assert residual < 1e-9
assert abs(Q_left / Q_formula - 1) < 1e-5
assert abs(Q_right / Q_formula + 1) < 1e-5

# Local size, division and width of the end charges; corrections ~ lam/L.
# The finite grid step also affects the last printed digit at the heavy kink.
peak0, peak1 = -np.expm1(u[i0]), -np.expm1(u[i1])
assert abs(peak0 / (lam0 / (2 * L)) - 1) < lam0 / L
assert abs(peak1 / (-lam1 / (2 * L)) - 1) < lam1 / L
share0 = sheet(y, log_N, 0, i0) / Q_left
share1 = sheet(y, log_N, i1, last) / Q_right
assert abs(share0 - 0.5) < lam0 / (2 * L)
assert abs(share1 - 0.5) < lam1 / (2 * L)


def half_width_95(center, lo, hi, total):
    """Smallest grid distance from a kink that encloses 95% of its charge."""
    for m in range(1, min(center - lo, hi - center)):
        inside = sheet(y, log_N, center - m, center + m)
        if inside / total >= 0.95:
            return m * h
    raise AssertionError("end charge is not localized")


d0 = half_width_95(i0, 0, im, Q_left)
d1 = half_width_95(i1, im, last, Q_right)
assert abs(d0 / lam0 - 3) < 0.3 and abs(d1 / lam1 - 3) < 0.3

# Decay of the tail into the interior: exponent is the integral of dx/lam


def exponent(xa, xb):
    lam_a = lam0 * np.exp(xa / (2 * L))
    lam_b = lam0 * np.exp(xb / (2 * L))
    return 2 * L * (1 / lam_a - 1 / lam_b)


ia, ib = [int(np.argmin(abs(x - p))) for p in (3000.0, 3800.0)]
decay_solver = np.log(u[ib] / u[ia])
decay_formula = exponent(3000.0, 3800.0)
assert abs(decay_solver / decay_formula - 1) < 0.04

# Bare surfaces without field outside, then external charged plates
xs = np.arange(0.0, W + h / 2, h)
ms = xs.size // 2
log_s = -xs / L
y_bare = solve(log_s)
E_bare = field(y_bare, ms)
Q_bare = sheet(y_bare, log_s, 0, ms)
bare0 = -np.expm1(y_bare[0] - log_s[0])
bare1 = -np.expm1(y_bare[-1] - log_s[-1])
assert abs(E_bare / E_formula - 1) < 1e-6
assert abs(Q_bare / Q_formula - 1) < 1e-5
assert abs(bare0 / (lam0 / L) - 1) < lam0 / L
assert abs(bare1 / (-lam1 / L) - 1) < lam1 / L
y_plate = solve(log_s, -1 / L, -1 / L)
plate_max = np.max(np.abs(np.expm1(y_plate - log_s)))
assert plate_max < 1e-9

# Rounded kinks: charge spreads out, its total stays
w = 100.0
log_r = -(w / L) * (np.logaddexp(0, x / w) - np.logaddexp(0, (x - W) / w))
y_round = solve(log_r)
Q_round = sheet(y_round, log_r, 0, im)
peak_round = np.max(-np.expm1(y_round - log_r)[:im])
assert abs(Q_round / Q_formula - 1) < 1e-4
assert peak_round < peak0

# Gaussian profile with the same end densities: interior is charged
log_g = -np.log(N0 / N1) * (np.clip(x, 0.0, W) / W) ** 2
y_g = solve(log_g)
rho_g = N0 * (np.exp(log_g[im]) - np.exp(y_g[im]))
curvature = 2 * np.log(N0 / N1) / (W * 1e-9) ** 2
rho_g_formula = eps * Vt * curvature / q * 1e-6
assert abs(rho_g / rho_g_formula - 1) < 0.01

# Effects left out; silicon parameters below are rough
m_c, m_v, gap, E_d, E_break = 1.09, 1.15, 1.12, 0.045, 3e5


def band_density(mass, temp):
    a = 2 * np.pi * mass * const.m_e * k_B * temp / const.h ** 2
    return 2 * a ** 1.5 * 1e-6


def hole_ratio(temp):
    """p/n at the lightly doped end, with gap and masses held fixed."""
    product = band_density(m_c, temp) * band_density(m_v, temp)
    return product * np.exp(-gap * q / (k_B * temp)) / N1 ** 2


Nc = band_density(m_c, T)
n_d = Nc / 2 * np.exp(-E_d / Vt)


def ionized(N):
    """Neutral-region n when n = N/(1 + n/n_d)."""
    return 2 * N / (1 + np.sqrt(1 + 4 * N / n_d))


neutral = 1 - ionized(N0) / N0
slope = np.log(ionized(N0 * 1.001) / ionized(N0 / 1.001))
slope /= 2 * np.log(1.001)
assert abs(slope - 1 / (1 + neutral)) < 1e-6


def fermi_density(eta):
    """n/Nc for a parabolic band, by quadrature."""
    def f(s):
        return s * s / (1 + np.exp(s * s - eta))
    return 4 / np.sqrt(np.pi) * quad(f, 0, 7, epsabs=0, epsrel=1e-11)[0]


eta = np.log(N0 / Nc)
d_log = np.log(fermi_density(eta + 0.05) / fermi_density(eta - 0.05))
degeneracy = 0.1 / d_log - 1
assert abs(degeneracy / (N0 / Nc / np.sqrt(8)) - 1) < 0.02

spacing = N0 ** (-1 / 3) * 1e7                   # nm
E_donor = q / (4 * np.pi * eps * (spacing * 1e-9) ** 2) * 1e-2
shift0 = q / (8 * np.pi * eps * lam0 * 1e-9)
shift1 = q / (8 * np.pi * eps * lam1 * 1e-9)
drop = Vt * np.log(N0 / N1)
donors = N0 * L * 1e-7 * (1 - N1 / N0)
Q_C = Q_formula * q

print(f"Temperature: {T:.0f} K; relative permittivity: {eps_r}")
print(f"Donors, heavy and light end: {N0:.0e}, {N1:.0e} cm^-3")
print(f"Graded width W: {W/1000:.1f} um; L: {L/1000:.3f} um")
print(f"Thermal voltage: {Vt*1e3:.2f} mV")
print(f"Debye length, heavy, light end: {lam0:.1f}, {lam1:.1f} nm")
print(f"Potential drop Vt ln(N0/N1): {drop*1e3:.1f} mV")
print(f"Field Vt/L: {E_formula:.2f} V/cm")
print(f"Field at mid-layer, solver: {E_mid:.2f} V/cm")
print(f"Mid-layer |N-n|/N, solver: {residual:.0e}")
print(f"Tail exponent, heavy end to middle: {exponent(0, W/2):.1f}")
print(f"Tail exponent, light end to middle: {exponent(W/2, W):.1f}")
print(f"Tail decay 3.8 to 3.0 um, solver: {decay_solver:.2f}")
print(f"Tail decay 3.8 to 3.0 um, formula: {decay_formula:.2f}")
print(f"End charge eps*Vt/L: {Q_C:.3e} C/cm^2")
print(f"End charge eps*Vt/L: {Q_formula:.3e} charges/cm^2")
print(f"Heavy-end charge, solver: {Q_left:+.3e} charges/cm^2")
print(f"Light-end charge, solver: {Q_right:+.3e} charges/cm^2")
print(f"Donors in graded layer: {donors:.2e} cm^-2")
print(f"End charge / donors in layer: {Q_formula/donors:.1e}")
print(f"(N-n)/N at heavy kink, solver: {100*peak0:+.2f} %")
print(f"(N-n)/N at heavy kink, lam/2L: {50*lam0/L:+.2f} %")
print(f"(N-n)/N at light kink, solver: {100*peak1:+.2f} %")
print(f"(N-n)/N at light kink, -lam/2L: {-50*lam1/L:+.2f} %")
print(f"Plateau share of heavy-end charge: {100*share0:.1f} %")
print(f"Plateau share of light-end charge: {100*share1:.1f} %")
print(f"95% of charge within, heavy kink: {d0:.0f} nm")
print(f"95% of charge within, light kink: {d1:.0f} nm")
print(f"Bare slab: mid-layer field: {E_bare:.2f} V/cm")
print(f"Bare slab: heavy-end charge: {Q_bare:+.3e} charges/cm^2")
print(f"Bare slab: (N-n)/N, heavy surface: {100*bare0:+.2f} %")
print(f"Bare slab: (N-n)/N, light surface: {100*bare1:+.2f} %")
print("External plates: largest |N-n|/N below 1e-9:", plate_max < 1e-9)
print(f"Rounded kinks: rounding length: {w:.0f} nm")
print(f"Rounded kinks: heavy charge: {Q_round:+.3e} charges/cm^2")
print(f"Rounded kinks: peak (N-n)/N, heavy: {100*peak_round:.2f} %")
print(f"Gaussian: mid charge, solver: {rho_g:.3e} charges/cm^3")
print(f"Gaussian: mid charge, formula: {rho_g_formula:.3e} charges/cm^3")
print(f"Rough inputs: masses {m_c}, {m_v} m_e; gap {gap} eV")
print(f"Rough input: donor binding energy {E_d*1e3:.0f} meV")
print(f"Neutral donors at heavy end: {100*neutral:.2f} %")
print(f"Field change there from ionization: {100*(slope-1):+.2f} %")
print(f"Field change there, degeneracy: {100*degeneracy:+.3f} %")
print(f"p/n at light end, 300 K: {hole_ratio(300.0):.1e}")
print(f"p/n at light end, 400 K: {hole_ratio(400.0):.1e}")
print(f"Field Vt/L at 400 K: {E_formula*400/T:.1f} V/cm")
print(f"Field / rough breakdown {E_break:.0e} V/cm: "
      f"{E_formula/E_break:.1e}")
print(f"Debye-Hueckel shift, heavy end: {shift0*1e3:.2f} meV")
print(f"Debye-Hueckel shift, light end: {shift1*1e3:.2f} meV")
print(f"Shift difference / drop: {100*(shift0-shift1)/drop:.1f} %")
print(f"Cube root of volume per donor, heavy end: {spacing:.1f} nm")
print(f"Field of one donor at that distance: {E_donor:.0f} V/cm")
print("OK")
```

Output:

```
Temperature: 300 K; relative permittivity: 11.7
Donors, heavy and light end: 1e+16, 1e+15 cm^-3
Graded width W: 4.0 um; L: 1.737 um
Thermal voltage: 25.85 mV
Debye length, heavy, light end: 40.9, 129.3 nm
Potential drop Vt ln(N0/N1): 59.5 mV
Field Vt/L: 148.82 V/cm
Field at mid-layer, solver: 148.82 V/cm
Mid-layer |N-n|/N, solver: 2e-11
Tail exponent, heavy end to middle: 37.2
Tail exponent, light end to middle: 20.9
Tail decay 3.8 to 3.0 um, solver: 7.49
Tail decay 3.8 to 3.0 um, formula: 7.37
End charge eps*Vt/L: 1.542e-10 C/cm^2
End charge eps*Vt/L: 9.622e+08 charges/cm^2
Heavy-end charge, solver: +9.622e+08 charges/cm^2
Light-end charge, solver: -9.622e+08 charges/cm^2
Donors in graded layer: 1.56e+12 cm^-2
End charge / donors in layer: 6.2e-04
(N-n)/N at heavy kink, solver: +1.17 %
(N-n)/N at heavy kink, lam/2L: +1.18 %
(N-n)/N at light kink, solver: -3.73 %
(N-n)/N at light kink, -lam/2L: -3.72 %
Plateau share of heavy-end charge: 50.1 %
Plateau share of light-end charge: 49.5 %
95% of charge within, heavy kink: 124 nm
95% of charge within, light kink: 380 nm
Bare slab: mid-layer field: 148.82 V/cm
Bare slab: heavy-end charge: +9.622e+08 charges/cm^2
Bare slab: (N-n)/N, heavy surface: +2.35 %
Bare slab: (N-n)/N, light surface: -7.49 %
External plates: largest |N-n|/N below 1e-9: True
Rounded kinks: rounding length: 100 nm
Rounded kinks: heavy charge: +9.622e+08 charges/cm^2
Rounded kinks: peak (N-n)/N, heavy: 0.23 %
Gaussian: mid charge, solver: 4.820e+12 charges/cm^3
Gaussian: mid charge, formula: 4.811e+12 charges/cm^3
Rough inputs: masses 1.09, 1.15 m_e; gap 1.12 eV
Rough input: donor binding energy 45 meV
Neutral donors at heavy end: 0.40 %
Field change there from ionization: -0.39 %
Field change there, degeneracy: +0.012 %
p/n at light end, 300 K: 1.4e-10
p/n at light end, 400 K: 1.6e-05
Field Vt/L at 400 K: 198.4 V/cm
Field / rough breakdown 3e+05 V/cm: 5.0e-04
Debye-Hueckel shift, heavy end: 1.51 meV
Debye-Hueckel shift, light end: 0.48 meV
Shift difference / drop: 1.7 %
Cube root of volume per donor, heavy end: 46.4 nm
Field of one donor at that distance: 571 V/cm
OK
```
